# Intrinsic and Extrinsic Fault Energies in an Ising Stacking Model: a numerical check

```python
# Result under test: in an Ising stacking model of a cubic (3C) crystal,
#   intrinsic fault energy = 4(J1+J2+J3)
#   extrinsic fault energy = 4(J1+2*J2+2*J3)
# Spin +1 is a layer step A->B->C->A, spin -1 the reverse step.
# Energy = -sum J_n s_i s_(i+n), each pair once; J_n in meV per bilayer cell.
# A four-spin term -K s_i s_(i+1) s_(i+2) s_(i+3) is used only to size errors.
import numpy as np
from scipy.constants import e, k, epsilon_0, hbar, m_e


def spins_from_layers(layers):
    steps = np.diff(layers) % 3
    assert np.all(steps != 0)          # no two equal layers in contact
    return np.where(steps == 1, 1, -1)


def pair_excess(spins, n):
    """Coefficient of J_n in energy relative to an all-up open chain."""
    return int(len(spins) - n - np.sum(spins[:-n] * spins[n:]))


def four_excess(spins):
    product = spins[:-3] * spins[1:-2] * spins[2:-1] * spins[3:]
    return int(len(product) - product.sum())


def ring_energy(pattern, couplings):
    """Energy per bilayer of a periodic polytype."""
    s = np.array(pattern)
    return -sum(J * np.mean(s * np.roll(s, -n))
                for n, J in enumerate(couplings, 1))


# ---------- geometry of the faults, made from layers ----------
perfect = np.arange(60) % 3
removed = np.delete(perfect, 30)
third_letter = 3 - perfect[29] - perfect[30]
inserted = np.insert(perfect, 30, third_letter)
sheared_once = perfect.copy()
sheared_once[30:] = (sheared_once[30:] + 1) % 3
sheared_twice = sheared_once.copy()
sheared_twice[31:] = (sheared_twice[31:] + 1) % 3
intrinsic = spins_from_layers(removed)
extrinsic = spins_from_layers(inserted)
for chain, count in ((intrinsic, 1), (spins_from_layers(sheared_once), 1),
                     (extrinsic, 2), (spins_from_layers(sheared_twice), 2)):
    down = np.flatnonzero(chain == -1)
    assert len(down) == count and down[-1] - down[0] == count - 1

count_I = [pair_excess(intrinsic, n) for n in (1, 2, 3, 4)]
count_E = [pair_excess(extrinsic, n) for n in (1, 2, 3, 4)]
assert count_I == [4, 4, 4, 4]
assert count_E == [4, 8, 8, 8]
four_I, four_E = four_excess(intrinsic), four_excess(extrinsic)
assert (four_I, four_E) == (8, 4)

# blocks of m reversed spins
for m in range(1, 8):
    chain = np.ones(60, dtype=int)
    chain[25:25 + m] = -1
    for n in range(1, 7):
        assert pair_excess(chain, n) == 4 * min(m, n)

# ---------- worked example: round parameters, rough SiC regime ----------
J = np.array([4.0, -2.5, -0.5])                 # meV
a = 0.436                                      # nm
E_I = 4 * J.sum()
E_E = 4 * (J[0] + 2 * J[1] + 2 * J[2])
E_twin_slab = 4 * (J[0] + 2 * J[1] + 3 * J[2])


def direct_energy(chain):
    return sum(J[n - 1] * pair_excess(chain, n) for n in (1, 2, 3))


assert np.isclose(direct_energy(intrinsic), E_I)
assert np.isclose(direct_energy(extrinsic), E_E)
block = np.ones(60, dtype=int)
block[25:30] = -1
assert np.isclose(direct_energy(block), E_twin_slab)

pair_energy = {}
for d in range(1, 7):
    chain = np.ones(60, dtype=int)
    chain[[25, 25 + d]] = -1
    pair_energy[d] = direct_energy(chain)
    J_d = J[d - 1] if d <= 3 else 0.0
    assert np.isclose(pair_energy[d], 2 * E_I - 4 * J_d)

# window of J1 with opposite fault signs, scanned by direct bond sums
low, high = -(J[1] + J[2]), -2 * (J[1] + J[2])
for J1_trial in np.arange(0.25, 9, 0.5):
    trial = np.array([J1_trial, J[1], J[2]])
    opposite = (np.dot(trial, count_I[:3]) > 0
                and np.dot(trial, count_E[:3]) < 0)
    assert opposite == (low < J1_trial < high)

patterns = {"2H": [1, -1], "4H": [1, 1, -1, -1],
            "6H": [1, 1, 1, -1, -1, -1]}
rng = np.random.default_rng(4)
for trial in [J] + list(rng.normal(size=(5, 3))):
    delta = {name: ring_energy(p, trial) - ring_energy([1], trial)
             for name, p in patterns.items()}
    assert np.isclose(delta["2H"], 2 * trial[0] + 2 * trial[2])
    assert np.isclose(delta["4H"], trial[0] + 2 * trial[1] + trial[2])
    assert np.isclose(delta["6H"],
                      (2 * trial[0] + 4 * trial[1] + 6 * trial[2]) / 3)
    assert np.isclose(delta["2H"] + 2 * delta["4H"],
                      np.dot(trial, count_I[:3]))
    assert np.isclose(2 * delta["4H"] + 3 * delta["6H"],
                      np.dot(trial, count_E[:3]))
delta = {name: ring_energy(p, J) - ring_energy([1], J)
         for name, p in patterns.items()}

# ---------- area and Shockley vector from lattice vectors ----------
v1 = a / 2 * np.array([1, -1, 0])
v2 = a / 2 * np.array([1, 0, -1])
area = np.sqrt(3) * a**2 / 4                    # nm^2
b_partial = a / np.sqrt(6)                     # nm
assert np.isclose(np.linalg.norm(np.cross(v1, v2)), area)
assert np.isclose(np.linalg.norm((v1 + v2) / 3), b_partial)
to_mJ = e * 1e-3 / (area * 1e-18) * 1e3        # meV/cell -> mJ/m^2
gamma_I, gamma_E = E_I * to_mJ, E_E * to_mJ

# ---------- neglected: stress on a partial in a (001) film ----------
film_stress = 200.0                            # MPa, rough
normal = np.ones(3) / np.sqrt(3)
partials = np.array([[2, -1, -1], [-1, 2, -1], [-1, -1, 2]]) / np.sqrt(6)
stress_tensor = np.diag([film_stress, film_stress, 0.0])
resolved = np.max(np.abs(partials @ stress_tensor @ normal))
assert np.isclose(resolved, np.sqrt(2) / 3 * film_stress)
stress_drive = resolved * b_partial            # MPa nm = mJ/m^2
balance_stress = gamma_I / b_partial           # MPa, resolved

# ---------- neglected: vibrational free energy ----------
T_growth = 1650.0                              # K, rough
kT = k * T_growth / e * 1e3                    # meV
modes = 12                                    # two bilayers, two atoms each
shift = 0.001                                 # trial fractional shift
vibration = modes * kT * shift                 # meV/cell
shift_cancel = E_I / (modes * kT)


def oscillator_free_energy(quantum):
    return kT * np.log(2 * np.sinh(quantum / (2 * kT)))


for quantum in (40.0, 80.0, 120.0):            # meV, spans the spectrum
    change = modes * (oscillator_free_energy(quantum * (1 + shift))
                      - oscillator_free_energy(quantum))
    assert abs(change / vibration - 1) < 0.10  # classical limit error
vibration_ratio = change / vibration

# ---------- neglected: depolarization of two hexagonal bilayers ----------
polarization = 0.02                            # C/m^2, rough
eps_r = 9.7                                    # rough
thickness = 2 * a / np.sqrt(3)                 # nm
depolarization = (polarization**2 * thickness * 1e-9
                  / (2 * epsilon_0 * eps_r) * 1e3)
z = np.linspace(-1, 1, 20001) * 1e-9
edge = 0.005e-9
half = thickness * 0.5e-9
profile = polarization / 2 * (np.tanh((z + half) / edge)
                              - np.tanh((z - half) / edge))
charge = -np.gradient(profile, z)
dz = z[1] - z[0]
field = np.cumsum(charge) * dz / (epsilon_0 * eps_r)
field_energy = np.sum(epsilon_0 * eps_r * field**2 / 2) * dz * 1e3
assert abs(field_energy / depolarization - 1) < 0.03  # finite edge width

# ---------- neglected: electrons excluded from the fault ----------
doping = 1e19                                 # cm^-3, heavy doping
barrier = 0.9                                 # eV, rough
electron_bound = doping * 1e6 * thickness * 1e-9 * barrier * e * 1e3
# first-order energy must bound the true energy of filled states on a ring
points, spacing, filled = 400, 0.1, 15
hop = hbar**2 / (2 * 0.4 * m_e * (spacing * 1e-9)**2) / e
kinetic = 2 * hop * np.eye(points)
kinetic -= hop * (np.roll(np.eye(points), 1, axis=0)
                  + np.roll(np.eye(points), -1, axis=0))
wall = np.zeros(points)
wall[200:205] = barrier
energy_change = (np.linalg.eigvalsh(kinetic + np.diag(wall))[:filled].sum()
                 - np.linalg.eigvalsh(kinetic)[:filled].sum())
assert 0 < energy_change <= filled * 5 / points * barrier

# ---------- neglected: further couplings ----------
trial_coupling = 0.1                           # meV, trial size
J4_cancel = -E_I / count_I[3]
K_cancel = -E_I / four_I

print(f"J1, J2, J3 = {J[0]:.1f}, {J[1]:.1f}, {J[2]:.1f} meV")
print(f"Lattice constant a = {a:.3f} nm")
print(f"Cell area = {area:.5f} nm^2")
print(f"Shockley vector length = {b_partial:.4f} nm")
print(f"1 meV per cell = {to_mJ:.4f} mJ/m^2")
print("Intrinsic coefficients of J1..J4 =", count_I)
print("Extrinsic coefficients of J1..J4 =", count_E)
print(f"Intrinsic fault energy = {E_I:.2f} meV/cell")
print(f"Extrinsic fault energy = {E_E:.2f} meV/cell")
print(f"Intrinsic fault energy = {gamma_I:.2f} mJ/m^2")
print(f"Extrinsic fault energy = {gamma_E:.2f} mJ/m^2")
print(f"Extrinsic minus intrinsic = {E_E - E_I:.2f} meV/cell")
print(f"Twin slab, 3 or more spins = {E_twin_slab:.2f} meV/cell")
for d in range(1, 5):
    print(f"Two reversed spins, distance {d} = {pair_energy[d]:.2f} meV/cell")
print(f"J1 window for opposite signs = {low:.2f} to {high:.2f} meV")
for name in patterns:
    print(f"{name} minus 3C = {delta[name]:.4f} meV/bilayer")
print(f"Film stress (rough) = {film_stress:.0f} MPa")
print(f"Largest resolved stress = {resolved:.1f} MPa")
print(f"Stress drive on partial = {stress_drive:.2f} mJ/m^2")
print(f"Resolved stress balancing intrinsic = {balance_stress:.1f} MPa")
print(f"Growth temperature (rough) = {T_growth:.0f} K")
print(f"Thermal energy kT = {kT:.1f} meV")
print(f"Modes in two bilayers = {modes}")
print(f"Trial frequency shift = {100 * shift:.2f} percent")
print(f"Vibrational change for trial = {vibration:.2f} meV/cell")
print(f"Shift size cancelling intrinsic = {100 * shift_cancel:.3f} percent")
print(f"Quantum/classical ratio at 120 meV = {vibration_ratio:.3f}")
print(f"Polarization (rough) = {polarization:.3f} C/m^2")
print(f"Relative permittivity (rough) = {eps_r:.1f}")
print(f"Two-bilayer thickness = {thickness:.4f} nm")
print(f"Depolarization energy = {depolarization:.2f} mJ/m^2")
print(f"Electron density = {doping:.1e} cm^-3")
print(f"Conduction barrier (rough) = {barrier:.2f} eV")
print(f"Electron exclusion upper bound = {electron_bound:.2f} mJ/m^2")
print(f"Trial size of J4 or K = {trial_coupling:.2f} meV")
print(f"J4 trial, intrinsic change = {count_I[3]*trial_coupling:.2f} meV/cell")
print(f"J4 trial, extrinsic change = {count_E[3]*trial_coupling:.2f} meV/cell")
print(f"K trial, intrinsic change = {four_I*trial_coupling:.2f} meV/cell")
print(f"K trial, extrinsic change = {four_E*trial_coupling:.2f} meV/cell")
print(f"J4 cancelling intrinsic = {J4_cancel:.2f} meV")
print(f"K cancelling intrinsic = {K_cancel:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
J1, J2, J3 = 4.0, -2.5, -0.5 meV
Lattice constant a = 0.436 nm
Cell area = 0.08231 nm^2
Shockley vector length = 0.1780 nm
1 meV per cell = 1.9464 mJ/m^2
Intrinsic coefficients of J1..J4 = [4, 4, 4, 4]
Extrinsic coefficients of J1..J4 = [4, 8, 8, 8]
Intrinsic fault energy = 4.00 meV/cell
Extrinsic fault energy = -8.00 meV/cell
Intrinsic fault energy = 7.79 mJ/m^2
Extrinsic fault energy = -15.57 mJ/m^2
Extrinsic minus intrinsic = -12.00 meV/cell
Twin slab, 3 or more spins = -10.00 meV/cell
Two reversed spins, distance 1 = -8.00 meV/cell
Two reversed spins, distance 2 = 18.00 meV/cell
Two reversed spins, distance 3 = 10.00 meV/cell
Two reversed spins, distance 4 = 8.00 meV/cell
J1 window for opposite signs = 3.00 to 6.00 meV
2H minus 3C = 7.0000 meV/bilayer
4H minus 3C = -1.5000 meV/bilayer
6H minus 3C = -1.6667 meV/bilayer
Film stress (rough) = 200 MPa
Largest resolved stress = 94.3 MPa
Stress drive on partial = 16.78 mJ/m^2
Resolved stress balancing intrinsic = 43.7 MPa
Growth temperature (rough) = 1650 K
Thermal energy kT = 142.2 meV
Modes in two bilayers = 12
Trial frequency shift = 0.10 percent
Vibrational change for trial = 1.71 meV/cell
Shift size cancelling intrinsic = 0.234 percent
Quantum/classical ratio at 120 meV = 1.058
Polarization (rough) = 0.020 C/m^2
Relative permittivity (rough) = 9.7
Two-bilayer thickness = 0.5034 nm
Depolarization energy = 1.17 mJ/m^2
Electron density = 1.0e+19 cm^-3
Conduction barrier (rough) = 0.90 eV
Electron exclusion upper bound = 0.73 mJ/m^2
Trial size of J4 or K = 0.10 meV
J4 trial, intrinsic change = 0.40 meV/cell
J4 trial, extrinsic change = 0.80 meV/cell
K trial, intrinsic change = 0.80 meV/cell
K trial, extrinsic change = 0.40 meV/cell
J4 cancelling intrinsic = -1.00 meV
K cancelling intrinsic = -0.50 meV
ALL CHECKS PASSED
```
